# Electrostatic Dimerisation of Ionic MX Molecules into a Square: test program

```python
"""
Result under test: for point ions +q (M) and -q (X) with M-X distance d,
a square (MX)2 is lower in energy than two separate MX molecules by
(2 - sqrt(2)) q^2/d, in Hartree atomic units.
Also tested: the approach of two molecules, the preference for a square
among shapes with equal sides, and the effect of an M-X repulsion B/r^n.
Symbols: R = separation of two molecules, n = repulsion exponent,
A = 4 - sqrt(2) = Coulomb coefficient of the square.
"""
import numpy as np
from scipy.constants import physical_constants, N_A
from scipy.optimize import brentq, minimize, minimize_scalar

q, d, n_example = 1.0, 5.0, 8.0
to_kj = physical_constants["Hartree energy"][0] * N_A / 1000.0
unit = q**2 / d
root2 = np.sqrt(2.0)
A = 4.0 - root2
charges = np.array([q, -q, q, -q])        # order M, X, M, X


def energy(positions, ion_charges=charges, B=0.0, n=8.0):
    """Sum over pairs: Coulomb energy, plus B/r^n for unlike ions."""
    total = 0.0
    for i in range(len(ion_charges)):
        for j in range(i):
            r = np.linalg.norm(positions[i] - positions[j])
            product = ion_charges[i] * ion_charges[j]
            total += product / r
            if product < 0:
                total += B / r**n
    return total


def square(side):
    return side * np.array([[0, 0, 0], [1, 0, 0], [1, 1, 0], [0, 1, 0]], float)


def molecule_pair(R, antiparallel=True):
    """Two molecules of length d, side by side at separation R."""
    first = [[0, 0, 0], [d, 0, 0]]
    second = [[d, R, 0], [0, R, 0]] if antiparallel else [[0, R, 0], [d, R, 0]]
    return np.array(first + second, float)


# Coulomb energies from explicit coordinates
E_two = energy(molecule_pair(1e6 * d))
E_square = energy(square(d))
E_chain = energy(np.array([[k * d, 0, 0] for k in range(4)]))
E_parallel = energy(molecule_pair(d, antiparallel=False))
dE = E_square - E_two
assert abs(E_two + 2 * unit) < 1e-12
assert abs(E_square + A * unit) < 1e-12
assert abs(dE + (2 - root2) * unit) < 1e-12 and dE < 0
assert abs(E_chain + 7 / 3 * unit) < 1e-12
assert abs(E_parallel - E_two - (2 - root2) * unit) < 1e-12

# Approach of two rigid antiparallel molecules
R_grid = d * np.geomspace(0.3, 50, 300)
W = np.array([energy(molecule_pair(R)) - E_two for R in R_grid])
W_formula = -2 * q**2 / R_grid + 2 * q**2 / np.sqrt(R_grid**2 + d**2)
assert np.allclose(W, W_formula, rtol=0, atol=1e-12)
assert np.all(W < 0) and np.all(np.diff(W) > 0)
dipole_ratio_far = W[-1] / (-(q * d)**2 / R_grid[-1]**3)
assert abs(dipole_ratio_far - 1) < 1e-3
dipole_contact = -(q * d)**2 / d**3

# Rhombic and folded shapes with all four M-X sides equal to d
best = (np.inf, 0.0, 0.0)
for a in d * np.linspace(0.3, 1.9, 161):          # M-M diagonal
    h = np.sqrt(d**2 - a**2 / 4)
    for fold in np.linspace(0.2 * np.pi, np.pi, 41):  # pi means planar
        shape = np.array([[-a / 2, 0, 0], [0, h, 0], [a / 2, 0, 0],
                          [0, h * np.cos(fold), h * np.sin(fold)]])
        value = energy(shape)
        assert value >= E_square - 1e-12
        if value < best[0]:
            best = (value, a, fold)
assert abs(best[1] - root2 * d) <= 0.01 * d
assert abs(best[2] - np.pi) < 1e-12


# Repulsion strength chosen to put the monomer minimum at d
def strength(n):
    return q**2 * d**(n - 1) / n


def relaxed(n, dimer):
    """Numerical minimum over the M-X distance: (distance, energy)."""
    B = strength(n)

    def target(r):
        if dimer:
            return energy(square(r), B=B, n=n)
        return energy(np.array([[0, 0, 0], [r, 0, 0]]), charges[:2], B, n)
    found = minimize_scalar(target, bounds=(0.5 * d, 3 * d), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun


def change_fixed(n):
    B = strength(n)
    single = energy(np.array([[0, 0, 0], [d, 0, 0]]), charges[:2], B, n)
    return energy(square(d), B=B, n=n) - 2 * single


def change_relaxed(n):
    return relaxed(n, True)[1] - 2 * relaxed(n, False)[1]


for n in (3.0, 5.0, 8.0, 12.0):
    r_M, E_M = relaxed(n, False)
    r_D, E_D = relaxed(n, True)
    r_formula = d * (4 / A)**(1 / (n - 1))
    assert abs(r_M - d) < 1e-5
    assert abs(E_M + unit * (1 - 1 / n)) < 1e-10
    assert abs(r_D - r_formula) < 1e-5
    assert abs(E_D + A * q**2 / r_formula * (1 - 1 / n)) < 1e-10
    assert abs(change_fixed(n) + (2 - root2 - 2 / n) * unit) < 1e-12

n_fixed = brentq(change_fixed, 2.0, 4.0)
n_relaxed = brentq(change_relaxed, 2.0, 4.0)
assert abs(n_fixed - (2 + root2)) < 1e-8
assert abs(n_relaxed - np.log(2) / np.log(A / 2)) < 1e-6

# Free search over all coordinates from a distorted, folded start
r_M, E_M = relaxed(n_example, False)
r_D, E_D = relaxed(n_example, True)
B_example = strength(n_example)
start = square(d) + np.random.default_rng(4).uniform(-0.4, 0.4, (4, 3))
free = minimize(lambda x: energy(x.reshape(4, 3), B=B_example, n=n_example),
                start.ravel(), method="BFGS", options={"gtol": 1e-7})
final = free.x.reshape(4, 3)
sides = [np.linalg.norm(final[i] - final[(i + 1) % 4]) for i in range(4)]
diagonals = [np.linalg.norm(final[i] - final[i + 2]) for i in range(2)]
# tolerances allow for finite-difference gradients along soft modes
assert abs(free.fun - E_D) < 1e-7
assert np.allclose(sides, r_D, atol=2e-3)
assert np.allclose(diagonals, root2 * r_D, atol=5e-3)

dE_fixed = change_fixed(n_example)
dE_relaxed = E_D - 2 * E_M
assert dE < dE_relaxed < dE_fixed < 0

print(f"charge q = {q:.1f} e")
print(f"M-X distance d = {d:.1f} bohr")
print(f"repulsion exponent n = {n_example:.0f}")
print(f"energy unit q^2/d = {unit:.5f} hartree")
print(f"two molecules, Coulomb = {E_two:.5f} hartree")
print(f"square dimer, Coulomb = {E_square:.5f} hartree")
print(f"square coefficient E/(q^2/d) = {E_square / unit:.5f}")
print(f"two new M-X contacts = {-2 * unit:.5f} hartree")
print(f"two like-ion diagonals = {2 * q**2 / (root2 * d):.5f} hartree")
print(f"dimerisation, Coulomb = {dE:.5f} hartree")
print(f"dimerisation, Coulomb = {dE * to_kj:.1f} kJ/mol")
print(f"dimerisation coefficient dE/(q^2/d) = {dE / unit:.5f}")
print(f"linear chain, Coulomb = {E_chain:.5f} hartree")
print(f"chain minus two molecules = {E_chain - E_two:.5f} hartree")
print(f"parallel pair minus two molecules = {E_parallel - E_two:.5f} hartree")
print(f"dipole formula at R = d: {dipole_contact:.5f} hartree")
print(f"W / dipole formula at R = 50 d: {dipole_ratio_far:.5f}")
print(f"best M-M diagonal on shape grid = {best[1] / d:.3f} d")
print(f"best fold angle on shape grid = {np.degrees(best[2]):.1f} degrees")
print(f"repulsion per contact at d = {B_example / d**n_example:.5f} hartree")
print(f"extra repulsion, two contacts = {2 * B_example / d**n_example:.5f} hartree")
print(f"dimerisation with repulsion, fixed d = {dE_fixed:.5f} hartree")
print(f"relaxed dimer side = {r_D:.4f} bohr")
print(f"relaxed side / d = {r_D / d:.4f}")
print(f"two relaxed molecules = {2 * E_M:.5f} hartree")
print(f"relaxed dimer = {E_D:.5f} hartree")
print(f"dimerisation, relaxed = {dE_relaxed:.5f} hartree")
print(f"dimerisation, relaxed = {dE_relaxed * to_kj:.1f} kJ/mol")
print(f"free search energy = {free.fun:.5f} hartree")
print(f"threshold n at fixed d = {n_fixed:.4f}")
print(f"threshold n with relaxation = {n_relaxed:.4f}")
print("success")
```

Printed output:

```
charge q = 1.0 e
M-X distance d = 5.0 bohr
repulsion exponent n = 8
energy unit q^2/d = 0.20000 hartree
two molecules, Coulomb = -0.40000 hartree
square dimer, Coulomb = -0.51716 hartree
square coefficient E/(q^2/d) = -2.58579
two new M-X contacts = -0.40000 hartree
two like-ion diagonals = 0.28284 hartree
dimerisation, Coulomb = -0.11716 hartree
dimerisation, Coulomb = -307.6 kJ/mol
dimerisation coefficient dE/(q^2/d) = -0.58579
linear chain, Coulomb = -0.46667 hartree
chain minus two molecules = -0.06667 hartree
parallel pair minus two molecules = 0.11716 hartree
dipole formula at R = d: -0.20000 hartree
W / dipole formula at R = 50 d: 0.99970
best M-M diagonal on shape grid = 1.410 d
best fold angle on shape grid = 180.0 degrees
repulsion per contact at d = 0.02500 hartree
extra repulsion, two contacts = 0.05000 hartree
dimerisation with repulsion, fixed d = -0.06716 hartree
relaxed dimer side = 5.3215 bohr
relaxed side / d = 1.0643
two relaxed molecules = -0.35000 hartree
relaxed dimer = -0.42517 hartree
dimerisation, relaxed = -0.07517 hartree
dimerisation, relaxed = -197.4 kJ/mol
free search energy = -0.42517 hartree
threshold n at fixed d = 3.4142
threshold n with relaxation = 2.6983
success
```
